Static structure factor and compressibility sum rule of ideal quantum gases

1. Premises and results to be proved

Identical particles of mass m move without interaction in a periodic cubic box of volume V. A one-particle state, or mode, is labelled by a wave vector k and by one of ν internal (spin) states σ. Its energy ε_k = ħ²k²/(2m) does not depend on σ. The gas is in grand canonical equilibrium at temperature T and chemical potential μ, with β = 1/(k_B T) and fugacity z = exp(βμ). The sign η is +1 for bosons and −1 for fermions. For bosons we require z < 1, so that there is no condensate. The mean particle number is N, the density is n = N/V, and the mean occupation of a mode is the Bose–Einstein or Fermi–Dirac function

n_k = φ(ε_k),   φ(ε) = 1/[exp(β(ε − μ)) − η].   (1)

The Fourier component of the density and the static structure factor are defined by

ρ_q = Σ_j exp(−iq·r_j),   S(q) = [⟨ρ_q ρ_q†⟩ − |⟨ρ_q⟩|²]/N,   (2)

where j runs over all particles, whatever their internal state.

The thermodynamic limit, V → ∞ at fixed T and μ, is taken before the limit q → 0. It turns (1/V) Σ_(k,σ) into ν ∫ d³k/(2π)³ or, for a function of the energy, into ∫ D(ε) dε with

D(ε) = 2ν β^(3/2) ε^(1/2)/(√π λ³),   λ = ħ (2πβ/m)^(1/2).   (3)

For s > 0 define

h_s(z) = [1/Γ(s)] ∫₀^∞ x^(s−1) dx/[exp(x)/z − η].   (4)

This is the Bose function g_s(z) for η = +1 and the Fermi function f_s(z) for η = −1. Integrating D(ε)φ(ε) gives

n λ³ = ν h_(3/2)(z).   (5)

The isothermal compressibility is κ_T = (1/n)(∂n/∂P)_T, where P is the pressure. At fixed T the Gibbs–Duhem relation reads dP = n dμ, so

κ_T = (1/n²)(∂n/∂μ)_T.   (6)

For fermions the density defines k_F = (6π²n/ν)^(1/3), E_F = ħ²k_F²/(2m) and T_F = E_F/k_B. We write Q = q/k_F.

Three results are to be proved. The structure factor is

S(q) = 1 + (η/N) Σ_(k,σ) n_k n_(k+q).   (A)

At T > 0 its long-wavelength limit obeys the compressibility sum rule

S(q → 0) = n k_B T κ_T = h_(1/2)(z)/h_(3/2)(z),   (B)

which is g_(1/2)/g_(3/2) for bosons and f_(1/2)/f_(3/2) for fermions. For fermions at T = 0, in the thermodynamic limit,

S(q) = 3q/(4k_F) − q³/(16k_F³) for q < 2k_F,   S(q) = 1 for q ≥ 2k_F.   (C)

2. First derivation: averaging in the occupation-number basis

Step 1. Statistics of the modes.

Energy and particle number are both sums over modes. The grand canonical probability of a set of occupation numbers is therefore a product, and different modes are statistically independent. A mode holding l particles has the weight w^l, with w = z exp(−βε_k). Summing over l = 0, 1, 2, … for bosons and over l = 0, 1 for fermions gives the partition function of the mode, ξ = (1 − ηw)^(−η).

Let n̂_k be the occupation operator of the mode. One application of w ∂/∂w to ln ξ gives its mean, and a second gives its variance:

⟨n̂_k⟩ = w/(1 − ηw) = n_k,
⟨n̂_k²⟩ − n_k² = w/(1 − ηw)² = n_k(1 + ηn_k).   (7)

Step 2. The density correlation at q ≠ 0.

Introduce annihilation and creation operators with a a† − η a†a = 1 within one mode. Operators of different modes commute for bosons and anticommute for fermions. The factor exp(−iq·r) lowers a wave vector by q and leaves σ unchanged, so

ρ_q = Σ_(k,σ) a†_(k,σ) a_(k+q,σ),
ρ_q† = Σ_(k′,σ′) a†_(k′+q,σ′) a_(k′,σ′).   (8)

The statistical operator is diagonal in the occupation numbers, so an average involves the diagonal matrix elements. For q ≠ 0 every term of ρ_q moves a particle to a different mode. It has no diagonal element, and ⟨ρ_q⟩ = 0.

In the product ρ_q ρ_q†, the right-hand factor moves a particle from (k′, σ′) to (k′ + q, σ′). To restore the occupations, the left-hand factor must move a particle back, which requires k = k′ and σ = σ′. With the common label σ suppressed, the surviving terms are

a†_k a_(k+q) a†_(k+q) a_k = n̂_k (1 + η n̂_(k+q)).   (9)

Here a_(k+q) a†_(k+q) = 1 + η n̂_(k+q) has been used, and this operator commutes with a_k for either statistics. The two modes are distinct and hence independent, so the average of (9) factorises:

S(q) = (1/N) Σ_(k,σ) n_k (1 + η n_(k+q)).   (10)

Since Σ_(k,σ) n_k = N, this is (A). For fermions, 1 − n_(k+q) is the probability that the final mode is empty.

Step 3. The sum rule.

At q = 0 the operator ρ_q is the total particle number, and (2) is its variance divided by N. Variances of independent variables add, so (7) gives

S(0) = (1/N) Σ_(k,σ) n_k (1 + ηn_k).

Thus (A) holds at q = 0 as well. In the thermodynamic limit the sum in (A) becomes an integral. Its integrand is continuous in q and is bounded by the integrable function φ(0) n_k. By dominated convergence, S(q → 0) = S(0).

At fixed T we have w ∂/∂w = k_B T ∂/∂μ, so n_k(1 + ηn_k) = k_B T ∂n_k/∂μ. Summing over modes and using (6),

S(q → 0) = (k_B T/n)(∂n/∂μ)_T = n k_B T κ_T.

On the factor 1/[exp(x)/z − η] in (4), the operator z ∂/∂z acts as −∂/∂x. An integration by parts then gives z dh_s/dz = h_(s−1) for s > 1. Because k_B T ∂/∂μ = z ∂/∂z and λ does not depend on μ, equation (5) yields

(k_B T/n)(∂n/∂μ)_T = h_(1/2)(z)/h_(3/2)(z).

This proves (B).

Step 4. Fermions at T = 0.

Now n_k is 1 inside the sphere |k| < k_F and 0 outside. The product n_k n_(k+q) is 1 in the region common to two such spheres whose centres are a distance q apart. Equation (A) becomes S = 1 − Ω/Ω_F, where Ω is the common volume and Ω_F = 4πk_F³/3.

For q ≥ 2k_F the common volume vanishes and S = 1. For q < 2k_F it consists of two equal caps, each cut off by a plane at distance q/2 from the centre of its sphere. Slicing a cap into discs at distance y from that centre gives

Ω = 2 ∫ π(k_F² − y²) dy, with y from q/2 to k_F,
Ω = (4π/3)k_F³ − πk_F²q + πq³/12.   (11)

Division by Ω_F gives Ω/Ω_F = 1 − 3Q/4 + Q³/16, and (C) follows.

3. Second derivation: linear response and the fluctuation–dissipation theorem

This route starts from the mean occupations (1), finds how the density responds to a weak potential, and obtains the fluctuations from the response. It is carried out for q ≠ 0 in the thermodynamic limit.

Step 1. The response function.

Let every particle feel the weak potential

U(r, t) = u exp(iq·r − iEt/ħ) + complex conjugate.

It is switched on slowly from the remote past, which gives E an infinitesimal positive imaginary part, E + i0. The Hamiltonian is a sum of one-particle terms. For either statistics the one-particle density matrix γ therefore obeys the closed equation

iħ ∂γ/∂t = [H₁ + U, γ],

where H₁ is the kinetic energy of one particle. In equilibrium γ is diagonal in k and σ, with elements n_k.

Define the energy transfer Δ_k = ε_(k+q) − ε_k. To first order in u, the amplitude δγ of the element of γ in row k + q and column k satisfies

(E + i0) δγ = Δ_k δγ + u (n_k − n_(k+q)).

The induced density is the sum of these elements over k and σ, times exp(iq·r)/V. We fix the sign of the response function χ by writing this density as −χ u exp(iq·r − iEt/ħ) plus its complex conjugate. Then

χ(q, E) = ν ∫ [d³k/(2π)³] (n_k − n_(k+q))/(Δ_k − E − i0),   (12)

and its imaginary part is

χ″(q, E) = πν ∫ [d³k/(2π)³] (n_k − n_(k+q)) δ(E − Δ_k).   (13)

The substitution k → −k − q exchanges the two occupations and reverses Δ_k, so χ″ is odd in E. Since φ decreases with energy, χ″ ≥ 0 for E > 0.

Step 2. From response to fluctuation.

For a system in thermal equilibrium the fluctuation–dissipation theorem states, in the conventions of (2) and (12),

S(q) = [1/(πn)] ∫ dE χ″(q, E)/[1 − exp(−βE)], over all real E,
S(q) = [1/(πn)] ∫₀^∞ dE coth(βE/2) χ″(q, E).   (14)

The second form follows from the first because χ″ is odd. The wave vectors with Δ_k = 0 form a plane, which has zero volume, so there is no separate contribution at E = 0.

Equation (1) implies 1 + ηn_k = n_k exp(β(ε_k − μ)), and therefore

n_k − n_(k+q) = n_k(1 + ηn_(k+q)) − n_(k+q)(1 + ηn_k)
= n_k(1 + ηn_(k+q)) [1 − exp(−βΔ_k)].   (15)

Insert (13) into the first form of (14). The delta function sets E = Δ_k, and the last bracket of (15) cancels the thermal denominator:

S(q) = (ν/n) ∫ [d³k/(2π)³] n_k (1 + ηn_(k+q)).

This is (A) in the thermodynamic limit.

Step 3. The sum rule.

Two moments of χ″ are needed. Dividing (13) by E, integrating, and comparing with (12) at E = 0 gives

∫₀^∞ dE χ″(q, E)/E = (π/2) χ(q, 0).   (16)

For the second moment, multiply (13) by E, integrate over all E, and shift k by −q in the term containing n_(k+q). The factor multiplying n_k becomes ε_(k+q) + ε_(k−q) − 2ε_k = 2E_R, where E_R = ħ²q²/(2m) is the recoil energy. Half of the integral comes from E > 0, which gives the f-sum rule

∫₀^∞ dE E χ″(q, E) = π n E_R.   (17)

Next use the partial-fraction series coth y = 1/y + Σ 2y/(y² + j²π²), summed over j = 1, 2, …. For y > 0 each term of the sum lies between 0 and 2y/(j²π²), and these upper bounds add up to y/3. Hence

1/y ≤ coth y ≤ 1/y + y/3.

Put y = βE/2, multiply by the non-negative quantity χ″/(πn), and integrate over E > 0. Equations (14), (16) and (17) give

0 ≤ S(q) − (k_B T/n) χ(q, 0) ≤ E_R/(6k_B T).   (18)

At fixed T > 0 the upper bound vanishes as q → 0. The limit of S is thus fixed by the static response.

In (12) at E = 0, the quotient (n_k − n_(k+q))/Δ_k equals −dφ/dε at an energy between ε_k and ε_(k+q). It is bounded and falls exponentially at large k, so the limit may be taken under the integral. Since φ depends on ε − μ,

χ(q → 0, 0) = −∫₀^∞ D(ε)(dφ/dε) dε = (∂n/∂μ)_T = n²κ_T.   (19)

Together with (18) this gives S(q → 0) = n k_B T κ_T. To evaluate it, integrate (19) by parts. The boundary terms vanish, and dD/dε = D/(2ε), so

χ(q → 0, 0) = ∫₀^∞ φ(ε) D(ε) dε/(2ε) = νβ h_(1/2)(z)/λ³.

Multiplication by k_B T/n and use of (5) complete the proof of (B).

Step 4. The absorption spectrum and the limit T = 0.

Split k into a component k_∥ along q and a transverse part. Then Δ_k = ħ²q k_∥/m + E_R. Integration of the delta function in (13) over k_∥ supplies the factor m/(ħ²q). It also fixes the kinetic energy of the motion along q before and after the transfer at

ε₋ = (E − E_R)²/(4E_R),   ε₊ = (E + E_R)²/(4E_R).

The transverse integration has the measure (2πm/ħ²) dε_⊥, where ε_⊥ is the transverse kinetic energy, and the integrand φ(ε₋ + ε_⊥) − φ(ε₊ + ε_⊥). The contributions of energies above ε₊ cancel, leaving

χ″(q, E) = [νm²/(4πħ⁴q)] ∫ φ(ε) dε, with ε from ε₋ to ε₊.   (20)

For fermions, n = νk_F³/(6π²) turns the prefactor of (20), divided by πn, into 3/(8QE_F²). Let T → 0 at fixed n. Then coth(βE/2) → 1 for E > 0, and φ becomes 1 below E_F and 0 above it.

Now exchange the integrations over E and ε in (14) and (20). With v = 2(E_R ε)^(1/2), the conditions ε₋ < ε < ε₊ and E > 0 are equivalent to |v − E_R| < E < v + E_R. This interval has the length 2 min(v, E_R), so

S(q) = [3/(8QE_F²)] ∫ 2 min(v, E_R) dε, with ε from 0 to E_F.   (21)

The inequality v < E_R holds for ε < E_R/4, and E_R = Q²E_F. For Q < 2 the point E_R/4 lies inside the range of integration. The part below it contributes E_R²/3, and the part above it contributes 2E_R(E_F − E_R/4). Therefore

S = [3/(8Q)] (2Q² − Q⁴/6) = 3Q/4 − Q³/16.

For Q ≥ 2 the minimum is v throughout, the integral equals 8QE_F²/3, and S = 1. This proves (C).

4. What each route assumes

Both routes use the premises of Section 1: no interaction, a uniform gas, and ν degenerate internal states with a common chemical potential. Both need z < 1 for bosons, because their limits q → 0 rest on φ and its slope being bounded. Both use the Gibbs–Duhem relation to pass from ∂n/∂μ to κ_T. The indices 1/2 and 3/2 in (B) come from D(ε) ∝ ε^(1/2), that is, from a parabolic energy in three dimensions.

The first route assumes the algebra of creation and annihilation operators and a statistical operator that is diagonal in the occupation numbers, with independent modes. It uses no equation of motion. Its Step 2 uses neither the form of ε_k nor the thermal form of n_k. Result (A) at q ≠ 0 therefore holds in a finite box and for non-thermal occupations, provided the state is diagonal and the modes are independent. Its proof of (B) needs the thermal variance (7) and a particle number that is free to fluctuate. At fixed particle number, definition (2) gives zero at q = 0.

The second route assumes the mean occupations (1), the one-particle equation of motion, first-order response to a slowly applied potential, and the fluctuation–dissipation theorem. It makes no use of the variances or joint probabilities of the occupations. It needs thermal equilibrium already for (A), since (14) and (15) must contain the same β. It works in the thermodynamic limit at q ≠ 0, and the compressibility enters as the response to a static potential of long wavelength, without reference to the variance of the total number. The parabolic energy is used in (17) and (20).

5. Application: Pauli blocking of light scattering in a model of Sr-87

Model the gas as uniform, ideal fermions of mass 87 amu. Assume ν = 10 equally populated internal states, a density of 5 × 10¹⁴ cm⁻³, and light of wavelength 460 nm and wave number k_L. All numbers below belong to this model.

Assume that each photon is scattered at most once, with an amplitude that is the same for all internal states and energy transfers and that leaves the internal state unchanged. Take the scattered photon to have the wave number k_L as well. Scattering through an angle θ then gives the gas the momentum ħq, with q = 2k_L sin(θ/2).

The transition operator is proportional to ρ_q†. By Fermi's golden rule and the completeness of the final states, the rate at q ≠ 0 is proportional to ⟨ρ_q ρ_q†⟩ = N S(q). For a lone atom the same average is 1. Thus S(q) is the rate per atom relative to that of a lone atom, and by (A) the fraction 1 − S(q) is removed by occupied final modes.

The model has k_F = 1.44 × 10⁷ m⁻¹, T_F = 575 nK and b = k_L/k_F = 0.951. With τ = T/T_F, equation (5) becomes

f_(3/2)(z) = 4/(3√π τ^(3/2)).   (22)

It gives z = 124 at τ = 0.2 and z = 4.42 at τ = 0.5.

Write L(y) = ln[1 + z exp(−y/τ)], so that the Fermi function at energy yE_F is −τ dL/dy. With x = E/E_F and x± = (x ± Q²)²/(4Q²), equations (14) and (20) of the second route give

S = [3τ/(8Q)] ∫₀^∞ dx coth(x/(2τ)) [L(x₋) − L(x₊)].   (23)

In the first route put p = k/k_F. The normalised sum in (A) becomes (3/2) ∫ p² dp times an integral over the cosine of the angle between k and q. Carrying out the latter gives

S = 1 − [3τ/(4Q)] ∫₀^∞ p dp [L((p − Q)²) − L((p + Q)²)]/[exp(p²/τ)/z + 1].   (24)

At θ = 90° and τ = 0.2, equation (23) gives 0.858718 and equation (24) gives 0.858718. In the table, the column T = 0 comes from (C), the other entries of the first row from (B), and the rest from (23).

θ | Q | S at T = 0 | S at τ = 0.2 | S at τ = 0.5
→ 0 | → 0 | 0 | 0.288 | 0.584
30° | 0.492 | 0.362 | 0.444 | 0.643
90° | 1.345 | 0.857 | 0.859 | 0.869
180° | 1.902 | 0.996 | 0.984 | 0.964

In each column the blocking weakens as the angle grows. At 30° it also weakens from one temperature to the next. At 180° it strengthens instead over the three tabulated temperatures.

Since b < 1, every angle has Q < 2. At T = 0, with y = sin(θ/2), result (C) reads S = 3by/2 − b³y³/2. Assume that a lone atom scatters with the dipole pattern 1 + cos²θ. Its normalised weight is 3y(1 − 2y² + 2y⁴) dy for 0 ≤ y ≤ 1, which gives the averages ⟨y⟩ = 23/35 and ⟨y³⟩ = 43/105. The total scattering rate per atom, relative to that of a lone atom, is therefore

(69/70) b − (43/210) b³ = 0.761.